# The Quadratic Coulomb Gap from Single-Electron Stability in Disordered Chalcogenides: a program that tests the result

```python
"""
Coulomb gap of localized states in three dimensions.
Result under test: if every single-electron transfer i -> j costs
    dE = eps_j - eps_i - C/r_ij > 0,
occupied and empty states near the Fermi level exclude each other in space.
With spatial mixing this limits the integrated density to order E^3/C^3; an
independent-exclusion closure gives g(eps) -> (3/pi) eps^2/C^3 as eps -> 0.
C     : e^2/(4 pi eps0 kappa), Coulomb constant of the medium (energy*length)
eps   : single-particle energy from the Fermi level
g, g0 : actual and bare density of states per volume and energy
Delta : gap half-width, where (3/pi) Delta^2/C^3 = g0
Model simulations use site spacing a = 1 and C = 1 (energies in C/a).
"""
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)


def coulomb_matrix(positions):
    distance = np.linalg.norm(positions[:, None] - positions[None], axis=2)
    np.fill_diagonal(distance, np.inf)
    return 1.0 / distance


def total_energy(phi, U, n):
    charge = n - 0.5
    return phi @ n + 0.5 * charge @ U @ charge


# ---- Transfer cost, exact ground states and other transfer-stable states ----
n_small = 12
states = np.zeros((924, n_small))
for row, chosen in enumerate(itertools.combinations(range(n_small), 6)):
    states[row, list(chosen)] = 1.0
worst_transfer_error = 0.0
stable_counts = []
for sample in range(100):
    U = coulomb_matrix(rng.random((n_small, 3)) * n_small ** (1 / 3))
    phi = rng.uniform(-0.5, 0.5, n_small)
    charges = states - 0.5
    energies = states @ phi + 0.5 * np.sum((charges @ U) * charges, axis=1)
    eps_all = phi + charges @ U
    cost = eps_all[:, None, :] - eps_all[:, :, None] - U[None]
    allowed = (states[:, :, None] == 1) & (states[:, None, :] == 0)
    lowest_cost = np.where(allowed, cost, np.inf).min(axis=(1, 2))
    assert lowest_cost[np.argmin(energies)] > 0
    stable_counts.append(int(np.sum(lowest_cost > 0)))
    if sample < 5:
        n = states[rng.integers(len(states))]
        eps = phi + U @ (n - 0.5)
        for i in np.flatnonzero(n == 1):
            for j in np.flatnonzero(n == 0):
                moved = n.copy()
                moved[i], moved[j] = 0.0, 1.0
                brute = total_energy(phi, U, moved) - total_energy(phi, U, n)
                error = abs(brute - (eps[j] - eps[i] - U[i, j]))
                worst_transfer_error = max(worst_transfer_error, error)
assert worst_transfer_error < 1e-9
assert max(stable_counts) > 1

# ---- Segregated sites: stable, yet far denser than the quadratic law ----
block = np.array(list(itertools.product(range(3), repeat=3)), float)
U = coulomb_matrix(np.vstack([block, block + np.array([12.0, 0, 0])]))
n = np.r_[np.ones(27), np.zeros(27)]
eps = np.r_[-rng.uniform(0.051, 0.1, 27), rng.uniform(0.051, 0.1, 27)]
phi = eps - U @ (n - 0.5)
base_energy = total_energy(phi, U, n)
segregated_min = np.inf
for i in range(27):
    for j in range(27, 54):
        moved = n.copy()
        moved[i], moved[j] = 0.0, 1.0
        segregated_min = min(segregated_min,
                             total_energy(phi, U, moved) - base_energy)
law_count = 3 * 3 * 15 * (2 / np.pi) * 0.1 ** 3
assert segregated_min > 0 and 54 > 100 * law_count

# ---- Excluded volume from random partners, flat partner density ----
partners, radius, depth, width = 400000, 2.0, 0.5, 1.5
r = radius * rng.random(partners) ** (1 / 3)
partner_eps = width * rng.random(partners)
sampled_fraction = np.mean(partner_eps + depth - 1 / r < 0)
density = 1 / (4 * np.pi / 3 * radius ** 3 * width)
formula_fraction = density * 4 * np.pi / 3 * quad(
    lambda e: 1 / (depth + e) ** 3, 0, width)[0]
assert abs(sampled_fraction / formula_fraction - 1) < 0.02

# ---- Logarithm produced by a quadratic density ----
for small in (0.1, 0.01):
    numeric = quad(lambda e: e * e / (small + e) ** 3, 0, 1,
                   points=[small], limit=200)[0]
    top = 1 + small
    closed = (np.log(top / small) + 2 * small / top
              - small ** 2 / (2 * top ** 2) - 1.5)
    assert abs(numeric - closed) < 1e-7

# ---- Closure ln G = -2 int G(x')/(x+x')^3 dx' on a logarithmic grid ----
step = 0.08
t = np.arange(-7, 60, step)          # t = -ln x, x = eps/Delta
x = np.exp(-t)
weights = np.full(len(t), step)
weights[[0, -1]] *= 0.5
kernel = 2 * weights * x / (x[:, None] + x[None]) ** 3
log_G = np.log(x ** 2 / (1 + x ** 2))


def residual(u):
    return u + kernel @ np.exp(u)


for iteration in range(60):
    res = residual(log_G)
    if np.max(np.abs(res)) < 1e-10:
        break
    jacobian = np.eye(len(t)) + kernel * np.exp(log_G)
    change = np.linalg.solve(jacobian, -res)
    scale = min(1.0, 2.0 / np.max(np.abs(change)))
    while (np.linalg.norm(residual(log_G + scale * change))
           > np.linalg.norm(res) and scale > 1e-6):
        scale *= 0.5
    log_G = log_G + scale * change
closure_residual = np.max(np.abs(residual(log_G)))
assert closure_residual < 1e-9
deviation = log_G + 2 * t            # ln(G/x^2)


def closure_G(x_value):
    return float(np.exp(np.interp(-np.log(x_value), t, log_G)))


assert abs(np.interp(50, t, deviation)) < 0.02

# Decay and oscillation predicted by linearization, measured on the solution
root = mp.findroot(lambda z: z + mp.gamma(3 - z) * mp.gamma(1 + z),
                   mp.mpc(-0.137, 0.98))
decay, frequency = -float(root.real), abs(float(root.imag))
window = np.flatnonzero((t > 30) & (t < 52))
crossings = [k for k in window if deviation[k] * deviation[k + 1] < 0]
zeros = [t[k] + step * deviation[k] / (deviation[k] - deviation[k + 1])
         for k in crossings]
half_period = (zeros[-1] - zeros[0]) / (len(zeros) - 1)
peaks = [np.max(np.abs(deviation[p + 1:q + 1]))
         for p, q in zip(crossings[:-1], crossings[1:])]
peak_ratio = (peaks[-1] / peaks[0]) ** (1 / (len(peaks) - 1))
predicted_ratio = np.exp(-decay * np.pi / frequency)
assert abs(half_period * frequency / np.pi - 1) < 0.03
assert abs(peak_ratio / predicted_ratio - 1) < 0.05

# ---- Relaxed three-dimensional lattices, periodic nearest images ----
side, samples = 10, 60
sites = side ** 3
grid = np.array(list(itertools.product(range(side), repeat=3)), float)
delta = np.abs(grid[:, None] - grid[None])
delta = np.minimum(delta, side - delta)
R = np.sqrt(np.sum(delta ** 2, axis=2))
np.fill_diagonal(R, np.inf)
U = 1 / R


def centred(eps, n):
    return eps - 0.5 * (eps[n == 1].max() + eps[n == 0].min())


def move(eps, n, i, j):
    n[i], n[j] = 0.0, 1.0
    eps += U[j] - U[i]


bare, ordered, relaxed = [], [], []
bands = (0.35, 0.5)
nearest = {E: [] for E in bands}
occupied_count = {E: 0 for E in bands}
closest_pair = {E: np.inf for E in bands}
smallest_cost = np.inf
for sample in range(samples):
    phi = rng.uniform(-1, 1, sites)
    n = np.zeros(sites)
    n[np.argsort(phi)[:sites // 2]] = 1.0
    bare.append(np.abs(centred(phi, n)))
    eps = phi + U @ (n - 0.5)
    while True:                      # fill levels in order of energy only
        i = int(np.argmax(np.where(n == 1, eps, -np.inf)))
        j = int(np.argmin(np.where(n == 0, eps, np.inf)))
        if eps[i] <= eps[j] + 1e-10:
            break
        move(eps, n, i, j)
    ordered.append(np.abs(centred(eps, n)))
    changed = True
    while changed:                   # now demand stability to transfers
        changed = False
        for i in np.flatnonzero(n == 1):
            trial = eps - eps[i] - U[i] + 1e3 * n
            j = int(np.argmin(trial))
            if trial[j] < -1e-10:
                move(eps, n, i, j)
                changed = True
    eps = phi + U @ (n - 0.5)
    occ, emp = np.flatnonzero(n == 1), np.flatnonzero(n == 0)
    cost = eps[emp][None] - eps[occ][:, None] - U[np.ix_(occ, emp)]
    smallest_cost = min(smallest_cost, cost.min())
    eps = centred(eps, n)
    relaxed.append(np.abs(eps))
    for E in bands:
        o, v = occ[eps[occ] > -E], emp[eps[emp] < E]
        occupied_count[E] += len(o)
        if len(o) and len(v):
            distances = R[np.ix_(o, v)]
            nearest[E].extend(distances.min(axis=1))
            closest_pair[E] = min(closest_pair[E], distances.min())
bare, ordered, relaxed = map(np.concatenate, (bare, ordered, relaxed))
assert smallest_cost > -1e-8
gamma = {}
for E in bands:
    assert closest_pair[E] >= 1 / (2 * E) - 1e-7
    gamma[E] = np.mean(nearest[E]) * (
        occupied_count[E] / (samples * sites)) ** (1 / 3)
    assert 0.3 < gamma[E] < 1.5


def count(values, E):
    return np.sum(values < E)


def exponent(values):
    return np.log2(count(values, 0.5) / count(values, 0.25)) - 1


assert abs(exponent(bare)) < 0.15
assert 1.0 < exponent(relaxed) < 4.0
assert count(relaxed, 0.3) < count(ordered, 0.3) < count(bare, 0.3)

# ---- Worked example: rough values for an amorphous Ge-Sb-Te film ----
kappa, kappa_fast = 20.0, 15.0
g0_cm = 1e20                         # 1/(eV cm^3)
xi, thickness, voltage = 1.0, 50.0, 0.1   # nm, nm, V
vacuum_C = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm
C = vacuum_C / kappa
g0 = g0_cm * 1e-21                   # 1/(eV nm^3)
Delta = np.sqrt(np.pi * g0 * C ** 3 / 3)
kB = const.k / const.e
r_gap = C / (2 * Delta)
law_states = quad(lambda e: 2 * 3 / np.pi * e * e / C ** 3, 0, Delta)[0]
assert abs(law_states / (2 * g0 * Delta / 3) - 1) < 1e-8
field = voltage / thickness          # V/nm

print("MODEL TESTS (energies in C/a, lengths in a)")
print(f"largest transfer-cost error: {worst_transfer_error:.1e}")
print(f"12-site samples: {len(stable_counts)}; mean number of stable states: "
      f"{np.mean(stable_counts):.2f}; maximum: {max(stable_counts)}")
print(f"segregated blocks: 54 states, law {law_count:.3f}, "
      f"lowest transfer cost {segregated_min:.4f}")
print(f"forbidden-partner fraction: sampled {sampled_fraction:.4f}, "
      f"formula {formula_fraction:.4f}")
print(f"lattice: {sites} sites, {samples} samples, phi in [-1, 1]")
print(f"lowest transfer cost after relaxation: {smallest_cost:.2e}")
for centre in (0.2, 0.3, 0.4, 0.5, 0.6):
    inside = np.sum(np.abs(relaxed - centre) < 0.05)
    measured = inside / (2 * 0.1 * sites * samples)
    print(f"g at eps={centre:.1f}: lattice {measured:.4f}, "
          f"(3/pi)eps^2 {3 / np.pi * centre ** 2:.4f} [1/(C a^2)]")
print(f"effective exponent 0.25-0.5: bare {exponent(bare):.3f}, "
      f"level-ordered {exponent(ordered):.3f}, relaxed {exponent(relaxed):.3f}")
print(f"states per site within 0.3: bare {count(bare, .3)/bare.size:.4f}, "
      f"level-ordered {count(ordered, .3)/bare.size:.4f}, "
      f"relaxed {count(relaxed, .3)/bare.size:.4f}")
for E in bands:
    print(f"band E={E}: closest pair {closest_pair[E]:.3f}, "
          f"bound {1/(2*E):.3f}, mixing gamma {gamma[E]:.3f}")
print("CLOSURE (dimensionless)")
print(f"coefficient a*C^3: s=1/2 {3/np.pi:.4f}, s=1 {3/(2*np.pi):.4f}")
for value in (1.0, 0.3, 0.1, 0.01, 1e-4, 1e-8, 1e-20):
    G_value = closure_G(value)
    print(f"x={value:.0e}: G={G_value:.4e}, G/x^2={G_value/value**2:.4f}")
print(f"linear root: decay {decay:.4f}, frequency {frequency:.4f}")
print(f"half-period in ln x: solution {half_period:.3f}, "
      f"predicted {np.pi/frequency:.3f}")
print(f"successive peak ratio: solution {peak_ratio:.4f}, "
      f"predicted {predicted_ratio:.4f}")
print("EXAMPLE: rough amorphous Ge-Sb-Te regime")
print(f"kappa static {kappa:.0f}, fast {kappa_fast:.0f}; "
      f"g0 {g0_cm:.1e} 1/(eV cm^3)")
print(f"localization length {xi:.1f} nm; film {thickness:.0f} nm; "
      f"read voltage {voltage:.1f} V")
print(f"C = {C:.5f} eV nm; a = {3/(np.pi*C**3)*1e21:.3e} 1/(eV^3 cm^3)")
print(f"Delta = {Delta*1e3:.3f} meV; Delta/kB = {Delta/kB:.1f} K")
print(f"pair distance C/(2 Delta) = {r_gap:.2f} nm")
print(f"quadratic-law states within +-Delta = {law_states*1e21:.3e} cm^-3")
for energy in (0.001, 0.003):
    law = 3 / np.pi * energy ** 2 / C ** 3 * 1e21
    print(f"g at {energy*1e3:.0f} meV: law {law:.3e}, closure "
          f"{g0_cm*closure_G(energy/Delta):.3e} 1/(eV cm^3)")
for temperature in (300.0, 77.0, 4.2):
    print(f"kB*T at {temperature:.1f} K = {kB*temperature*1e3:.3f} meV; "
          f"kB*T/Delta = {kB*temperature/Delta:.3f}")
print(f"energy E where C/(2 E) equals the film thickness = {C/(2*thickness)*1e3:.3f} meV")
print(f"read field = {field*10:.3f} MV/cm; energy over pair distance = "
      f"{field*r_gap*1e3:.2f} meV")
print(f"(C/xi)exp(-r/xi) at C/(2 Delta), several times below the coupling = "
      f"{C/xi*np.exp(-r_gap/xi)*1e3:.3f} meV")
print(f"on-site repulsion scale C/xi = {C/xi*1e3:.1f} meV")
print(f"lattice polarization scale = "
      f"{vacuum_C*(1/kappa_fast-1/kappa)/(2*xi)*1e3:.2f} meV")
print("all assertions hold")
```

Printed output:

```
MODEL TESTS (energies in C/a, lengths in a)
largest transfer-cost error: 1.1e-15
12-site samples: 100; mean number of stable states: 1.32; maximum: 4
segregated blocks: 54 states, law 0.086, lowest transfer cost 0.0122
forbidden-partner fraction: sampled 0.1556, formula 0.1562
lattice: 1000 sites, 60 samples, phi in [-1, 1]
lowest transfer cost after relaxation: 1.25e-06
g at eps=0.2: lattice 0.0432, (3/pi)eps^2 0.0382 [1/(C a^2)]
g at eps=0.3: lattice 0.1048, (3/pi)eps^2 0.0859 [1/(C a^2)]
g at eps=0.4: lattice 0.1903, (3/pi)eps^2 0.1528 [1/(C a^2)]
g at eps=0.5: lattice 0.2672, (3/pi)eps^2 0.2387 [1/(C a^2)]
g at eps=0.6: lattice 0.3458, (3/pi)eps^2 0.3438 [1/(C a^2)]
effective exponent 0.25-0.5: bare 0.018, level-ordered 1.071, relaxed 2.218
states per site within 0.3: bare 0.2968, level-ordered 0.0478, relaxed 0.0191
band E=0.35: closest pair 1.732, bound 1.429, mixing gamma 0.778
band E=0.5: closest pair 1.414, bound 1.000, mixing gamma 0.782
CLOSURE (dimensionless)
coefficient a*C^3: s=1/2 0.9549, s=1 0.4775
x=1e+00: G=6.8229e-01, G/x^2=0.6823
x=3e-01: G=1.9565e-01, G/x^2=2.1738
x=1e-01: G=1.7136e-02, G/x^2=1.7136
x=1e-02: G=4.3824e-05, G/x^2=0.4382
x=1e-04: G=1.1431e-08, G/x^2=1.1431
x=1e-08: G=9.2183e-17, G/x^2=0.9218
x=1e-20: G=1.0026e-40, G/x^2=1.0026
linear root: decay 0.1335, frequency 0.9873
half-period in ln x: solution 3.181, predicted 3.182
successive peak ratio: solution 0.6545, predicted 0.6539
EXAMPLE: rough amorphous Ge-Sb-Te regime
kappa static 20, fast 15; g0 1.0e+20 1/(eV cm^3)
localization length 1.0 nm; film 50 nm; read voltage 0.1 V
C = 0.07200 eV nm; a = 2.559e+24 1/(eV^3 cm^3)
Delta = 6.252 meV; Delta/kB = 72.5 K
pair distance C/(2 Delta) = 5.76 nm
quadratic-law states within +-Delta = 4.168e+17 cm^-3
g at 1 meV: law 2.559e+18, closure 5.588e+18 1/(eV cm^3)
g at 3 meV: law 2.303e+19, closure 3.758e+19 1/(eV cm^3)
kB*T at 300.0 K = 25.852 meV; kB*T/Delta = 4.135
kB*T at 77.0 K = 6.635 meV; kB*T/Delta = 1.061
kB*T at 4.2 K = 0.362 meV; kB*T/Delta = 0.058
energy E where C/(2 E) equals the film thickness = 0.720 meV
read field = 0.020 MV/cm; energy over pair distance = 11.52 meV
(C/xi)exp(-r/xi) at C/(2 Delta), several times below the coupling = 0.227 meV
on-site repulsion scale C/xi = 72.0 meV
lattice polarization scale = 12.00 meV
all assertions hold
```
